# Why zinc in-diffusion disorders AlAs/GaAs superlattices at low temperature: a numerical check

```python
"""Zn in-diffusion and disordering of an AlAs/GaAs superlattice.

Result under test: kick-out Zn_i(+) = Zn_s(-) + I(2+) gives group-III mixing
    D_III / D_undoped = (p/n_i)^2 * s,   s = [(1+r_s)/(1+r)]^2,
p: holes, n_i: intrinsic density, s: interstitial supersaturation,
S: substitutional Zn, r: ratio of the Zn_i to the I transport capacity at
s=1 (r_s at the surface), k: charge of the group-III interstitial I.
Simulation units: surface S = 1 and surface I transport capacity = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh, expm
from scipy.optimize import brentq
from scipy.sparse import diags, kron

# Rough, round inputs in the regime of Zn diffusion into GaAs
T_C = 600.0
T = T_C + const.zero_Celsius
kB = const.k / const.e                 # eV/K
S_surf = 3e19                          # cm^-3
n_i = 1e16                             # cm^-3
N_v = 5e19                             # cm^-3
C_0 = 2.2e22                           # group-III sites, cm^-3
D_und = 1e-23                          # interstitial part, undoped, cm2/s
E_act = 5.0                            # eV
D_I = 1e-9                             # cm2/s
D_Zni = 1e-9                           # cm2/s
r_s = 2.0
period = 10e-7                         # cm
anneal = 3600.0                        # s
cap = 100e-7                           # cm
exchange_path = 0.4e-7                 # cm
eps_rel = 13.0


def supersaturation(S, k, ratio):
    m = 3 - k
    return ((1 + ratio) / (1 + ratio * S**m))**(2 / m)


# Equilibrium concentration from the Fermi level, with Fermi-Dirac holes
def hole_integral(eta):
    f = lambda u: np.sqrt(u) * np.exp(-u) / (np.exp(-u) + np.exp(-eta))
    return 2 / np.sqrt(np.pi) * np.exp(-eta) * np.exp(eta) * quad(
        f, 0, max(eta, 0) + 40, epsabs=0, epsrel=1e-8, limit=200)[0]


def hole_level(acceptors):             # (E_v - E_F)/kT from neutrality
    def charge(eta):
        electrons = n_i**2 / N_v * np.exp(-eta)
        return N_v * hole_integral(eta) - electrons - acceptors
    return brentq(charge, -14, 5, xtol=1e-10)


eta_i = hole_level(0.0)
for doping in (1e17, 1e18):
    hole_density = N_v * hole_integral(hole_level(doping))
    ratio_fd = np.exp(2 * (hole_level(doping) - eta_i))
    # 3 percent leaves room for the onset of hole degeneracy
    assert abs(ratio_fd / (hole_density / n_i)**2 - 1) < 0.03
eta_s = hole_level(S_surf)
degeneracy = (N_v * np.exp(eta_s) / S_surf)**2

# Diffusion plus drift in the built-in field
x, Dq, kq, cq, nq = sp.symbols('x D k c n', positive=True)
pf, sf = sp.Function('p')(x), sp.Function('s')(x)
C_eq = cq * (pf / nq)**kq
conc = C_eq * sf
drift_flux = -Dq * sp.diff(conc, x) + Dq * kq * conc * sp.diff(pf, x) / pf
assert sp.simplify((drift_flux + Dq * C_eq * sp.diff(sf, x)) / C_eq) == 0

# Supersaturation from the discrete flux balance, for three charges
levels = np.linspace(1, 0.1, 4001)
for k in (0, 1, 2):
    s_num = 1.0
    for S1, S2 in zip(levels[:-1], levels[1:]):
        Sm = (S1 + S2) / 2
        s_num *= (r_s*Sm*S1**2 + Sm**k) / (r_s*Sm*S2**2 + Sm**k)
    assert abs(s_num / supersaturation(0.1, k, r_s) - 1) < 1e-4

# Full three-species model with finite reaction rate and drift
N, length, t_end = 150, 1.0, 0.05
h = length / N
depth = h * np.arange(1, N + 1)
ni_sim, store, rate = 0.02, 1e-4, 1e6


def holes(S):
    return S / 2 + np.sqrt(S**2 / 4 + ni_sim**2)


p_surf = holes(1.0)


def fluxes(y):
    S, z, i = y.reshape(N, 3).T
    S = np.r_[1.0, S]
    z = np.r_[p_surf**2, z]
    i = np.r_[p_surf**2, i]
    p = holes(S)
    pm = (p[1:] + p[:-1]) / 2
    J_Zn = -r_s * pm * np.diff(z / p) / h
    J_I = -pm**2 * np.diff(i / p**2) / h
    return S, z, i, p, J_Zn, J_I


def full_model(t, y):
    S, z, i, p, J_Zn, J_I = fluxes(y)
    react = rate * (z - S * i)[1:]
    dz = (-np.diff(np.r_[J_Zn, 0]) / h - react) / store
    di = (-np.diff(np.r_[J_I, 0]) / h + react) / store
    return np.column_stack([react, dz, di]).ravel()


tri = diags([np.ones(N-1), np.ones(N), np.ones(N-1)], [-1, 0, 1])
S_back = 1e-3
p_back = holes(S_back)
y0 = np.tile([S_back, S_back * p_back**2, p_back**2], N)
full = solve_ivp(full_model, (0, t_end), y0, method='BDF', rtol=1e-5,
                 atol=1e-9, jac_sparsity=kron(tri, np.ones((3, 3))).tocsc())
assert full.success
S_f, z_f, i_f, p_f, JZ_f, JI_f = fluxes(full.y[:, -1])
zone = S_f > 0.2
s_error = np.max(np.abs(i_f[zone] / p_f[zone]**2
                        / supersaturation(S_f[zone], 2, r_s) - 1))
mid = (S_f[1:] + S_f[:-1]) / 2 > 0.2
flux_error = np.max(np.abs(JI_f[mid] / JZ_f[mid] + 1))
# Margins cover finite n_i/S, small storage and the grid
assert s_error < 0.03 and flux_error < 0.03


# Single-equation Zn profile with the derived diffusivity
def D_zn_scaled(S):
    A, B = r_s * S**3, S**2
    return 2 * A * B / (A + B) * supersaturation(S, 2, r_s) / S


def reduced_model(t, S):
    Sa = np.r_[1.0, S]
    J = -D_zn_scaled((Sa[1:] + Sa[:-1]) / 2) * np.diff(Sa) / h
    return -np.diff(np.r_[J, 0]) / h


times = np.linspace(0, t_end, 801)
red = solve_ivp(reduced_model, (0, t_end), np.full(N, S_back), method='BDF',
                rtol=1e-6, atol=1e-9, t_eval=times, jac_sparsity=tri.tocsc())
assert red.success
xs = np.r_[0, depth]
S_r = np.r_[1.0, red.y[:, -1]]


def position(S, level):
    return np.interp(level, S[::-1], xs[::-1])


front_error = max(abs(position(S_f, c) / position(S_r, c) - 1)
                  for c in (0.2, 0.5, 0.8))
assert front_error < 0.04

# Tagged-atom exchange: slow decay rate against D_I*C_I/C_0
c = 1e-5
for w in (0.01, 0.4):                 # D_I*q^2 / exchange rate
    M = np.array([[-c, 1.0], [c, -1.0 - w]])
    slow = -np.max(np.linalg.eigvals(M).real)
    assert abs(slow / (c * w / (1 + w)) - 1) < 1e-3

# Square-wave superlattice: contrast after diffusion
n = 200
lap = -2*np.eye(n) + np.roll(np.eye(n), 1, 0) + np.roll(np.eye(n), -1, 0)
wave = np.where(np.arange(n) < n // 2, 1.0, -1.0)
wave = expm(lap * n**2 * 3 / (2*np.pi)**2) @ wave
assert abs(wave.max() / (4/np.pi*np.exp(-3)) - 1) < 0.01


# Filling of a p-layer from the surface, with or without an undoped cap
def filling_rate(capacity, width):
    res = width / 2 / capacity
    g = np.r_[1 / res[0], 1 / (res[1:] + res[:-1]), 0]
    K = np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1) - np.diag(g[1:-1], -1)
    return eigh(K, np.diag(capacity * width), eigvals_only=True)[0]


m = 60
bare = filling_rate(np.ones(m), 1 / m)
capped = filling_rate(np.r_[np.ones(m), 1e4*np.ones(m)], 1 / m)
assert abs(bare / (np.pi**2 / 4) - 1) < 0.01
assert abs(capped * 1e4 - 1) < 0.01

# Worked example, with Boltzmann holes and p = S
fermi = (S_surf / n_i)**2
D_III = D_und * fermi
D_unit = C_0 * D_III / S_surf
scale = np.sqrt(D_unit * anneal / t_end)
S_all = np.vstack([np.ones(len(times)), red.y])
gain = S_all**2 * supersaturation(S_all, 2, r_s)
mixing = D_III * anneal / t_end * trapezoid(gain, times, axis=1)
q2 = (2 * np.pi / period)**2
decay = q2 * mixing
x_zn = position(S_r, 0.1) * scale
x_dis = np.interp(3.0, decay[::-1], xs[::-1]) * scale
dose = trapezoid(S_r - S_back, xs) * scale * S_surf
contrast = lambda d: np.exp(-np.interp(d, xs * scale, decay))
assert contrast(0.25 * x_zn) < 0.01 and contrast(1.3 * x_zn) > 0.99


def undoped_temperature(F):
    return 1 / (1 / T - kB * np.log(F) / E_act)


T_eq = undoped_temperature(fermi)
T_root = brentq(lambda X: np.log(D_und / D_III)
                - E_act / kB * (1 / X - 1 / T), T, 3000)
assert abs(T_eq - T_root) < 1e-3
C_I = C_0 * D_III / D_I
C_Zni = r_s * C_0 * D_III / D_Zni
D_Zn = D_unit * D_zn_scaled(1.0)
r_neutral = r_s * fermi
zn_neutral = (r_neutral/(1+r_neutral)) / (r_s/(1+r_s)) / fermi
debye = np.sqrt(eps_rel * const.epsilon_0 * const.k * T
                / (const.e**2 * S_surf * 1e6))
path_factor = 1 / (1 + q2 * exchange_path**2)


def show(label, value, unit='', fmt='.3g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Input temperature", T_C, "deg C", '.0f')
show("Input anneal time", anneal, "s", '.0f')
show("Input surface Zn", S_surf, "cm^-3")
show("Input intrinsic density", n_i, "cm^-3")
show("Input valence-band density of states", N_v, "cm^-3")
show("Input group-III site density", C_0, "cm^-3")
show("Input undoped D_III", D_und, "cm2/s")
show("Input activation energy", E_act, "eV")
show("Input D of group-III interstitial", D_I, "cm2/s")
show("Input D of Zn interstitial", D_Zni, "cm2/s")
show("Input surface transport ratio r_s", r_s)
show("Input superlattice period", period * 1e7, "nm")
show("Fermi-level factor at surface", fermi)
show("D_III at surface", D_III, "cm2/s")
show("D_Zn at surface", D_Zn, "cm2/s")
show("D_Zn/D_III at surface", D_Zn / D_III)
show("Lower bound on D_III from D_Zn (Boltzmann holes)", D_Zn*S_surf/(2*C_0), "cm2/s")
show("Zn depth (10 percent of surface value)", x_zn * 1e7, "nm")
show("Disordered depth (decay exponent 3)", x_dis * 1e7, "nm")
show("Decay exponent at surface", decay[0])
show("Decay exponent, undoped, same anneal", q2 * D_und * anneal)
for part in (0.25, 0.5, 0.75, 0.9, 1.3):
    d = part * x_zn
    Sd = np.interp(d, xs * scale, S_r)
    sd = supersaturation(Sd, 2, r_s)
    print(f"Depth {d*1e7:.0f} nm: Zn {Sd*S_surf:.2e} cm^-3, s {sd:.2f}, "
          f"contrast left {contrast(d):.2g}")
show("s at half surface Zn", supersaturation(0.5, 2, r_s))
show("Total enhancement at half surface Zn",
     fermi * 0.25 * supersaturation(0.5, 2, r_s))
show("Upper limit of s at the foot", (1 + r_s)**2)
show("Undoped temperature for same D_III", T_eq-const.zero_Celsius,
     "deg C", '.0f')
show("Same, if undoped D_III is 100 times larger",
     undoped_temperature(fermi/100)-const.zero_Celsius, "deg C", '.0f')
show("Neutral I: enhancement at half surface Zn",
     supersaturation(0.5, 0, r_neutral))
show("Neutral I: surface D_Zn relative to I(2+)", zn_neutral)
show("Group-III interstitials at surface", C_I, "cm^-3")
show("Zn interstitials at surface", C_Zni, "cm^-3")
show("Interstitials per substitutional Zn", C_I / S_surf)
show("Group-III atoms expelled (Zn dose)", dose, "cm^-2")
show("Filling time from bare surface", 4*x_zn**2/(np.pi**2*D_I), "s")
show("Input undoped cap thickness", cap * 1e7, "nm")
show("Filling time through cap (hole spill-over neglected)", fermi*x_zn*cap/D_I/3600, "h")
show("Degeneracy correction factor to D_III", degeneracy)
show("Screening length at surface", debye * 1e9, "nm")
show("Input exchange path", exchange_path * 1e7, "nm")
show("Finite-path factor on mixing rate", path_factor)
show("Simulation: largest error of s formula", 100*s_error, "%", '.2f')
show("Simulation: largest flux imbalance", 100*flux_error, "%", '.2f')
show("Simulation: largest Zn depth error", 100*front_error, "%", '.2f')
print("PASS")
```

Running it gives:

```
Input temperature: 600 deg C
Input anneal time: 3600 s
Input surface Zn: 3e+19 cm^-3
Input intrinsic density: 1e+16 cm^-3
Input valence-band density of states: 5e+19 cm^-3
Input group-III site density: 2.2e+22 cm^-3
Input undoped D_III: 1e-23 cm2/s
Input activation energy: 5 eV
Input D of group-III interstitial: 1e-09 cm2/s
Input D of Zn interstitial: 1e-09 cm2/s
Input surface transport ratio r_s: 2
Input superlattice period: 10 nm
Fermi-level factor at surface: 9e+06
D_III at surface: 9e-17 cm2/s
D_Zn at surface: 8.8e-14 cm2/s
D_Zn/D_III at surface: 978
Lower bound on D_III from D_Zn (Boltzmann holes): 6e-17 cm2/s
Zn depth (10 percent of surface value): 334 nm
Disordered depth (decay exponent 3): 196 nm
Decay exponent at surface: 12.8
Decay exponent, undoped, same anneal: 1.42e-06
Depth 83 nm: Zn 2.29e+19 cm^-3, s 1.41, contrast left 0.00026
Depth 167 nm: Zn 1.61e+19 cm^-3, s 2.09, contrast left 0.016
Depth 250 nm: Zn 9.75e+18 cm^-3, s 3.31, contrast left 0.27
Depth 300 nm: Zn 5.93e+18 cm^-3, s 4.62, contrast left 0.71
Depth 434 nm: Zn 3.00e+16 cm^-3, s 8.96, contrast left 1
s at half surface Zn: 2.25
Total enhancement at half surface Zn: 5.06e+06
Upper limit of s at the foot: 9
Undoped temperature for same D_III: 877 deg C
Same, if undoped D_III is 100 times larger: 781 deg C
Neutral I: enhancement at half surface Zn: 4
Neutral I: surface D_Zn relative to I(2+): 1.67e-07
Group-III interstitials at surface: 1.98e+15 cm^-3
Zn interstitials at surface: 3.96e+15 cm^-3
Interstitials per substitutional Zn: 6.6e-05
Group-III atoms expelled (Zn dose): 5.47e+14 cm^-2
Filling time from bare surface: 0.452 s
Input undoped cap thickness: 100 nm
Filling time through cap (hole spill-over neglected): 835 h
Degeneracy correction factor to D_III: 1.52
Screening length at surface: 1.34 nm
Input exchange path: 0.4 nm
Finite-path factor on mixing rate: 0.941
Simulation: largest error of s formula: 0.38 %
Simulation: largest flux imbalance: 0.02 %
Simulation: largest Zn depth error: 0.04 %
PASS
```
